**Cost of low-barrier flicker in kinetic Monte Carlo**

For a chain of two-site superbasins with period \(L\), fast saddle \(T_f\), slow saddle \(T_s\) and the same prefactor for all hops, the number of events per \(L^2\) of mean-square displacement is \(C=(1+r)^2/r=4\cosh^2[(T_s-T_f)/2k_BT]\), where \(r=e^{(T_s-T_f)/k_BT}\) is also the mean number of fast hops before an escape. The program asserts the formulas for \(C\) and the diffusion coefficient \(D\) against the stationary state and the small-wavevector eigenvalue of the master equation, for several temperatures, saddle separations and site-energy differences \(\varepsilon\). It asserts the fast-hop counts against a linear solve for expected visits, including cases with unequal exits, and for equal exit saddles also against simulated escapes. Full kinetic Monte Carlo runs are required to reproduce \(C\) and \(D\) within 7 per cent. Further assertions cover the direct drawing of escapes at \(\varepsilon=0\), the sensitivity of \(D\) to the fast rate, and the change of \(D\) when the fast saddle is raised. The output shows \(C\) rising from 4 at equal saddles to \(1.1\times10^5\) at a separation of 0.6 eV and 600 K. Raising the fast saddle until \(r=10\) cuts this cost by a factor of about 9000 and lowers \(D\) by 9 per cent.

## Program and output

```python
"""
Claim under test: on a periodic chain of two-site superbasins, rejection-free
kinetic Monte Carlo (KMC) needs
    C = (1 + r)^2 / r = 4 cosh^2[(Ts - Tf) / (2 kB T)]
events per L^2 of mean-square displacement, r = exp[(Ts - Tf)/(kB T)], and the
mean number of fast hops before an escape is r.  Neither depends on eps.

Symbols: site A has energy 0, site B energy eps; Tf = fast saddle (A-B inside a
superbasin), Ts = slow saddle (B to the A of the next superbasin), all in eV;
nu = prefactor (1/s); L = period; kA, kB = fast rates from A and B;
qA, qB = slow rates from A and B; D = diffusion coefficient.
"""
import numpy as np
from mpmath import mp
from scipy.constants import k as k_joule, e as e_charge

mp.dps = 50
rng = np.random.default_rng(12345)
KB = k_joule / e_charge                      # eV/K


def rates(Tf, Ts, eps, T, nu):
    """Arrhenius rates kA, kB, qA, qB from site and saddle energies."""
    beta = 1 / (mp.mpf(KB) * T)
    return [nu * mp.exp(-beta * barrier)
            for barrier in (Tf, Tf - eps, Ts, Ts - eps)]


def master_matrix(rate_set, theta):
    """Master equation for a plane wave with phase theta per superbasin."""
    kA, kB, qA, qB = rate_set
    return mp.matrix([[-(kA + qA), kB + qB * mp.expj(-theta)],
                      [kA + qA * mp.expj(theta), -(kB + qB)]])


def diffusion(rate_set):
    """D/L^2 from the slow eigenvalue at small wavevector."""
    theta = mp.mpf('1e-6')
    values = mp.eig(master_matrix(rate_set, theta), left=False, right=False)
    slow = min(values, key=abs)
    return -mp.re(slow) / theta**2


def event_rate(rate_set):
    """Mean number of hops per second in the stationary state."""
    kA, kB, qA, qB = rate_set
    G = master_matrix(rate_set, mp.mpf(0))
    system = mp.matrix([[mp.re(G[0, 0]), mp.re(G[0, 1])], [1, 1]])
    pop = mp.lu_solve(system, mp.matrix([0, 1]))
    return pop[0] * (kA + qA) + pop[1] * (kB + qB)


def cost(rate_set):
    """Events per L^2 of mean-square displacement, from the master equation."""
    return event_rate(rate_set) / (2 * diffusion(rate_set))


def fast_hops_linear(kA, kB, qA, qB):
    """Mean fast hops before escape, starting in A, from expected visits."""
    pA, pB = kA / (kA + qA), kB / (kB + qB)
    visits = np.linalg.solve(np.array([[1.0, -pB], [-pA, 1.0]]),
                             np.array([1.0, 0.0]))
    return visits[0] * pA + visits[1] * pB


def run_kmc(rate_set, events, walkers):
    """Plain KMC; returns mean-square superbasin index and mean time."""
    kA, kB, qA, qB = [float(x) for x in rate_set]
    at_B = rng.random(walkers) < 0.5
    basin = np.zeros(walkers)
    clock = np.zeros(walkers)
    for _ in range(events):
        fast = np.where(at_B, kB, kA)
        total = fast + np.where(at_B, qB, qA)
        clock += rng.standard_exponential(walkers) / total
        slow_hop = rng.random(walkers) * total >= fast
        basin += slow_hop * np.where(at_B, 1, -1)
        at_B = ~at_B
    return np.mean(basin**2), np.mean(clock)


def run_first_escape(rate_set, walkers):
    """Start in A, hop until escape; fast-hop counts and final sites."""
    kA, kB, qA, qB = [float(x) for x in rate_set]
    at_B = np.zeros(walkers, bool)
    count = np.zeros(walkers)
    alive = np.ones(walkers, bool)
    while alive.any():
        p_fast = np.where(at_B, kB / (kB + qB), kA / (kA + qA))
        alive &= rng.random(walkers) < p_fast
        count += alive
        at_B = at_B ^ alive
    return count, at_B


def run_direct_escape(k, q, escapes, walkers):
    """One draw per escape (eps = 0): time first, then the exit site."""
    at_B = rng.random(walkers) < 0.5
    basin = np.zeros(walkers)
    clock = np.zeros(walkers)
    for _ in range(escapes):
        t = rng.standard_exponential(walkers) / q
        opposite = rng.random(walkers) < -0.5 * np.expm1(-2 * k * t)
        exit_B = at_B ^ opposite
        basin += np.where(exit_B, 1, -1)
        at_B = ~exit_B
        clock += t
    return np.mean(basin**2), np.mean(clock)


# ---------------- model parameters ----------------
Tf, Ts, eps, nu, T = 0.30, 0.90, 0.10, 1e13, 600.0
L_nm, target_nm, speed = 0.5, 10.0, 1e6
kT = KB * T
L2_cm2 = (L_nm * 1e-7)**2
cells2 = (target_nm / L_nm)**2

# ---------------- cost and D against the master equation ----------------
for temp in (300.0, 600.0, 900.0):
    for shift in (0.0, 0.1, 0.2):
        for sep in (-0.1, 0.0, 0.05, 0.3, 0.6):
            R = rates(Ts - sep, Ts, shift, temp, nu)
            x = mp.mpf(Ts - (Ts - sep)) / (mp.mpf(KB) * temp)
            assert abs(cost(R) / (4 * mp.cosh(x / 2)**2) - 1) < 1e-8
            Z = 1 + mp.exp(-shift / (mp.mpf(KB) * temp))
            D_formula = R[0] * R[2] / ((R[0] + R[2]) * Z)
            assert abs(diffusion(R) / D_formula - 1) < 1e-8

# ---------------- fast-hop counts ----------------
work = rates(Tf, Ts, eps, T, nu)
kA, kB, qA, qB = [float(x) for x in work]
r = float(np.exp((Ts - Tf) / kT))
hops_work = fast_hops_linear(kA, kB, qA, qB)
assert abs(hops_work / r - 1) < 1e-8
for a, b, c, d in ((3.0, 7.0, 0.5, 0.2), (50.0, 4.0, 1.0, 3.0)):
    rA, rB = a / c, b / d
    predicted = rA * (1 + 2 * rB) / (1 + rA + rB)
    assert abs(fast_hops_linear(a, b, c, d) / predicted - 1) < 1e-10
one_exit = fast_hops_linear(kA, kB, 0.0, qB)
assert abs(one_exit / (1 + 2 * r) - 1) < 1e-8

sep_small = 0.15
r_small = float(np.exp(sep_small / kT))
p_small = r_small / (1 + r_small)
count, ended_B = run_first_escape(
    rates(Ts - sep_small, Ts, eps, T, nu), 40000)
# sampling errors are below one per cent for 40000 walkers
assert abs(count.mean() / r_small - 1) < 0.04
assert abs(count.std() / np.sqrt(r_small * (r_small + 1)) - 1) < 0.05
assert abs(ended_B.mean() - p_small / (1 + p_small)) < 0.015

# ---------------- full KMC against the formulas ----------------
kmc_cost = {}
for sep in (0.0, 0.1, 0.2, 0.3):
    R = rates(Ts - sep, Ts, eps, T, nu)
    n_events = 1000
    msd, time = run_kmc(R, n_events, 20000)
    kmc_cost[sep] = n_events / msd
    # statistical error of the mean square is about one per cent
    assert abs(kmc_cost[sep] / (4 * np.cosh(sep / (2 * kT))**2) - 1) < 0.07
    assert abs(msd / (2 * time) / float(diffusion(R)) - 1) < 0.07

# ---------------- direct escape, eps = 0 ----------------
direct = {}
for sep in (0.05, 0.6):
    R = rates(Ts - sep, Ts, 0.0, T, nu)
    n_esc = 300
    msd, time = run_direct_escape(float(R[0]), float(R[2]), n_esc, 20000)
    ratio = float(np.exp(sep / kT))
    direct[sep] = (n_esc / msd, 1 + 1 / ratio,
                   msd / (2 * time) / float(diffusion(R)))
    assert abs(direct[sep][0] / direct[sep][1] - 1) < 0.05
    assert abs(direct[sep][2] - 1) < 0.05


# ---------------- sensitivity of D to the fast rate ----------------
def sensitivity(fast_saddle):
    h = mp.mpf('1e-6')
    up = diffusion(rates(fast_saddle + h, Ts, eps, T, nu))
    down = diffusion(rates(fast_saddle - h, Ts, eps, T, nu))
    return float(-mp.mpf(kT) * (mp.log(up) - mp.log(down)) / (2 * h))


for sep in (0.05, 0.2, 0.6):
    expected = 1 / (1 + np.exp(sep / kT))
    assert abs(sensitivity(Ts - sep) / expected - 1) < 1e-5

# ---------------- raised fast saddle ----------------
r_new = 10.0
Tf_new = Ts - kT * np.log(r_new)
raised = rates(Tf_new, Ts, eps, T, nu)
D_ratio = float(diffusion(raised) / diffusion(work))
assert abs(D_ratio / ((1 + 1 / r) / (1 + 1 / r_new)) - 1) < 1e-8

# ---------------- output ----------------
D_work = float(diffusion(work)) * L2_cm2
C_work = float(cost(work))
print(f"Tf, Ts, eps = {Tf:.2f}, {Ts:.2f}, {eps:.2f} eV")
print(f"nu = {nu:.1e} 1/s, L = {L_nm} nm, T = {T:.0f} K")
print(f"kB T = {kT:.5f} eV, (Ts-Tf)/kB T = {(Ts - Tf) / kT:.3f}")
print(f"fast rates from A, B = {kA:.3e}, {kB:.3e} 1/s")
print(f"slow rates from A, B = {qA:.3e}, {qB:.3e} 1/s")
print(f"r = {r:.4e}")
print(f"mean fast hops before escape (linear solve) = {hops_work:.4e}")
print(f"same with exit at B only, start in A = {one_exit:.4e}")
print(f"mean time per event = {1 / float(event_rate(work)):.3e} s")
print(f"D = {D_work:.4e} cm^2/s")
print(f"C = {C_work:.4e} events per L^2")
print(f"slow share of events = sensitivity of D to fast rate"
      f" = {sensitivity(Tf):.3e}")
print(f"target rms displacement = {target_nm:.0f} nm"
      f" = {target_nm / L_nm:.0f} L")
print(f"physical time for target = {(target_nm * 1e-7)**2 / (2 * D_work):.3e} s")
print(f"assumed speed = {speed:.0e} events/s")
print("separation (eV), r, C master equation, C from KMC run (600 K):")
for sep in (0.0, 0.1, 0.2, 0.3, 0.4, 0.5, 0.6):
    value = float(cost(rates(Ts - sep, Ts, eps, T, nu)))
    sim = f"{kmc_cost[sep]:.4g}" if sep in kmc_cost else "not run"
    print(f"  {sep:.1f}  {np.exp(sep / kT):.4g}  {value:.5g}  {sim}")
print(f"factor exp(0.1 eV/kB T) at 600 K = {np.exp(0.1 / kT):.3f}")
print("T (K), r, C, events for target, computing time (s):")
for temp in (300.0, 600.0, 900.0):
    value = float(cost(rates(Tf, Ts, eps, temp, nu)))
    total = value * cells2
    print(f"  {temp:.0f}  {np.exp((Ts - Tf) / (KB * temp)):.3e}  {value:.3e}"
          f"  {total:.3e}  {total / speed:.3e}")
days = float(cost(rates(Tf, Ts, eps, 300.0, nu))) * cells2 / speed / 86400
print(f"computing time at 300 K = {days:.1f} days")
print(f"first-escape run, separation {sep_small} eV: r = {r_small:.2f}")
print(f"  fast hops: mean {count.mean():.2f}, std {count.std():.2f}"
      f" (formula std {np.sqrt(r_small * (r_small + 1)):.2f})")
print(f"  exit from opposite site: run {ended_B.mean():.3f},"
      f" formula {p_small / (1 + p_small):.3f}")
print("direct escape, eps = 0, 600 K: separation (eV),"
      " escapes per L^2 run, formula, D run/D:")
for sep, (run, formula, ratio) in direct.items():
    print(f"  {sep:.2f}  {run:.3f}  {formula:.5f}  {ratio:.3f}")
print(f"raised fast saddle: r' = {r_new:.0f}, Tf' = {Tf_new:.4f} eV")
print(f"  C' = {float(cost(raised)):.3f}, D'/D = {D_ratio:.4f},"
      f" C/C' = {C_work / float(cost(raised)):.3e}")
print("all assertions hold")
```

Printed output:

```
Tf, Ts, eps = 0.30, 0.90, 0.10 eV
nu = 1.0e+13 1/s, L = 0.5 nm, T = 600 K
kB T = 0.05170 eV, (Ts-Tf)/kB T = 11.605
fast rates from A, B = 3.021e+10, 2.090e+11 1/s
slow rates from A, B = 2.756e+05, 1.907e+06 1/s
r = 1.0959e+05
mean fast hops before escape (linear solve) = 1.0959e+05
same with exit at B only, start in A = 2.1918e+05
mean time per event = 1.894e-11 s
D = 6.0205e-10 cm^2/s
C = 1.0959e+05 events per L^2
slow share of events = sensitivity of D to fast rate = 9.125e-06
target rms displacement = 10 nm = 20 L
physical time for target = 8.305e-04 s
assumed speed = 1e+06 events/s
separation (eV), r, C master equation, C from KMC run (600 K):
  0.0  1  4  3.993
  0.1  6.918  9.0623  9.067
  0.2  47.85  49.876  49.21
  0.3  331  333.05  337.5
  0.4  2290  2292.1  not run
  0.5  1.584e+04  15844  not run
  0.6  1.096e+05  1.0959e+05  not run
factor exp(0.1 eV/kB T) at 600 K = 6.918
T (K), r, C, events for target, computing time (s):
  300  1.201e+10  1.201e+10  4.804e+12  4.804e+06
  600  1.096e+05  1.096e+05  4.384e+07  4.384e+01
  900  2.290e+03  2.292e+03  9.168e+05  9.168e-01
computing time at 300 K = 55.6 days
first-escape run, separation 0.15 eV: r = 18.19
  fast hops: mean 18.28, std 18.67 (formula std 18.69)
  exit from opposite site: run 0.484, formula 0.487
direct escape, eps = 0, 600 K: separation (eV), escapes per L^2 run, formula, D run/D:
  0.05  1.374  1.38021  1.004
  0.60  0.996  1.00001  1.004
raised fast saddle: r' = 10, Tf' = 0.7809 eV
  C' = 12.100, D'/D = 0.9091, C/C' = 9.057e+03
all assertions hold
```
